# Symmetry of the lowest exciton in a boron nitride monolayer: test program

```python
"""
Result under test: for a hole on a nitrogen site and an electron on the
triangular boron lattice, the pair Hamiltonian at zero total momentum
    H = J M^T M + V(R),   J = t^2/Delta > 0,
has a twofold degenerate lowest level of E symmetry (group C3v).
M sums the amplitude over the three boron neighbours of each nitrogen.
V is the Keldysh attraction; energies (eV) count from the free-pair gap,
except for reversed hopping, where the free-pair edge lies at -6J.
t: B-N hopping, Delta: half gap, a: lattice constant, r0: screening length.
Boron site (n,m) lies at (n+1/3)a1 + (m+1/3)a2 from the hole;
a1 and a2 have length a and enclose 60 degrees.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import struve, y0

a_nm, gap, t, r0_nm = 0.25, 7.2, 2.3, 1.0
Delta = gap / 2
J = t**2 / Delta
rng = np.random.default_rng(4)


def keldysh(r_nm, screen_nm=r0_nm, kappa=1.0):
    """Electron-hole attraction in eV."""
    x = kappa * np.asarray(r_nm) / screen_nm
    scale = const.e / (8 * const.epsilon_0 * screen_nm * 1e-9)
    return -scale * (struve(0, x) - y0(x))


def distance(sites):
    u, v = 3 * sites[:, 0] + 1, 3 * sites[:, 1] + 1
    return a_nm * np.sqrt(u * u + v * v + u * v) / 3


def cluster(radius):
    """Boron sites within radius (in units of a) of the hole."""
    span = int(2 * radius) + 3
    n, m = np.meshgrid(np.arange(-span, span + 1),
                       np.arange(-span, span + 1), indexing="ij")
    sites = np.column_stack([n.ravel(), m.ravel()])
    return sites[distance(sites) <= radius * a_nm + 1e-10]


def kinetic(sites, full_only=False, weights=(1.0, 1.0, 1.0)):
    """M^T M; full_only drops triangles that leave the cluster."""
    index = {tuple(s): i for i, s in enumerate(sites.tolist())}
    centres = set()
    for n, m in index:
        centres.update([(n, m), (n + 1, m), (n, m + 1)])
    rows = []
    for n, m in sorted(centres):
        corners = [(n, m), (n - 1, m), (n, m - 1)]
        if full_only and not all(c in index for c in corners):
            continue
        row = np.zeros(len(sites))
        for c, w in zip(corners, weights):
            if c in index:
                row[index[c]] = w
        rows.append(row)
    M = np.array(rows)
    return M.T @ M


def lowest(H, count=3):
    return eigh(H, subset_by_index=[0, count - 1])


def characters(vectors, sites, period=None):
    """Traces of the 120-degree rotation and of a mirror."""
    rot = np.column_stack([-sites[:, 0] - sites[:, 1] - 1, sites[:, 0]])
    mir = sites[:, ::-1]
    if period:
        rot, mir = rot % period, mir % period
    index = {tuple(s): i for i, s in enumerate(sites.tolist())}
    out = []
    for image in (rot, mir):
        perm = [index[tuple(s)] for s in image.tolist()]
        out.append(float(np.sum(vectors * vectors[perm])))
    return out


# Keldysh potential against its defining Fourier-Bessel integral.
for x in (0.15, 0.6, 2.0):
    integral = mp.quadosc(lambda p: mp.besselj(0, p) / (x + p),
                          [0, mp.inf], omega=1)
    coulomb = const.e / (4 * np.pi * const.epsilon_0 * r0_nm * 1e-9)
    assert abs(-coulomb * float(integral) - keldysh(x * r0_nm)) < 1e-5

# Second-order band: the remaining error must scale as hopping^4.
k_points = rng.uniform(0, 2 * np.pi, (200, 2))
band_errors = []
for hop in (0.02, 0.04):
    worst = 0.0
    for k1, k2 in k_points:
        g = 1 + np.exp(1j * k1) + np.exp(1j * k2)
        top = np.linalg.eigvalsh([[1, hop * g], [hop * np.conj(g), -1]])[-1]
        worst = max(worst, abs(top - 1 - hop**2 * abs(g)**2 / 2))
    band_errors.append(worst)
assert abs(band_errors[1] / band_errors[0] - 16) < 0.4

# Two moving particles on a small torus reduce to one relative coordinate.
L2 = 6
N2 = L2 * L2
cells = np.array([(i, j) for i in range(L2) for j in range(L2)])
M2 = np.zeros((N2, N2))
for p, (i, j) in enumerate(cells):
    for di, dj in ((0, 0), (1, 0), (0, 1)):
        M2[p, ((i - di) % L2) * L2 + (j - dj) % L2] = 1
V_random = rng.normal(size=N2)
relative = np.array([[((e[0] - h[0]) % L2) * L2 + (e[1] - h[1]) % L2
                      for e in cells] for h in cells])
H_pair = (J / 2) * (np.kron(np.eye(N2), M2.T @ M2)
                    + np.kron(M2 @ M2.T, np.eye(N2)))
H_pair[np.diag_indices(N2 * N2)] += V_random[relative.ravel()]
for q in (0, 1):  # zero momentum, then the zone corner K
    phase = np.exp(2j * np.pi * q * (cells[:, 0] - cells[:, 1]) / 3)
    P = np.zeros((N2 * N2, N2), complex)
    P[np.arange(N2 * N2), relative.ravel()] = np.repeat(phase, N2) / L2
    S2 = M2.T @ M2
    H_rel = J / 2 * S2 * (1 + np.outer(phase, phase.conj()))
    H_rel = H_rel + np.diag(V_random)
    assert np.max(np.abs(H_pair @ P - P @ H_rel)) < 1e-10
del H_pair

# Three nearest sites alone.
shell_levels = np.linalg.eigvalsh(J * kinetic(cluster(0.6)))
assert np.allclose(shell_levels, [2 * J, 2 * J, 5 * J])

# Sufficient condition: outer sites at least 4J above the first shell.
small = cluster(8)
S_small = kinetic(small)
r_small = distance(small)
first = r_small < 0.6 * a_nm
symmetric = first / np.sqrt(3)
coupling = (S_small @ symmetric)[~first]
assert abs(coupling @ coupling - 6) < 1e-10
shells, shell_id = np.unique(np.round(r_small, 9), return_inverse=True)
for trial in range(6):
    extra = rng.uniform(0, 2, len(shells)) * (trial > 0)
    V_test = np.where(first, 0.0, 4.02 + extra[shell_id])
    e, v = lowest(S_small + np.diag(V_test))
    assert e[1] - e[0] < 1e-9 and e[2] - e[1] > 1e-3
    assert abs(characters(v[:, :2], small)[0] + 1) < 1e-7

# Main calculation and cluster convergence.
convergence = []
for radius in (6, 12, 20):
    sites = cluster(radius)
    S = kinetic(sites)
    r = distance(sites)
    energies, vectors = lowest(J * S + np.diag(keldysh(r)), 10)
    convergence.append((radius, len(sites), energies[0]))
E0 = energies[0]
doublet = vectors[:, :2]
chi = characters(doublet, sites)
assert energies[1] - E0 < 1e-9 and energies[2] - E0 > 0.01
assert abs(chi[0] + 1) < 1e-7 and abs(chi[1]) < 1e-7
near = r < 0.6 * a_nm
shell_sum = np.max(np.abs(doublet[near].sum(axis=0)))
assert shell_sum < 1e-7
density = np.sum(doublet**2, axis=1) / 2
assert abs(convergence[1][2] - E0) < 1e-5

# Bounds valid for the infinite lattice, also over a parameter sweep.
mid = cluster(12)
r_mid = distance(mid)
S_mid = kinetic(mid)
S_low = kinetic(mid, full_only=True)


def certificate(hop, screen):
    V = np.diag(keldysh(r_mid, screen))
    e, v = lowest(hop * S_mid + V)
    assert abs(characters(v[:, :2], mid)[0] + 1) < 1e-6
    third = lowest(hop * S_low + V)[0][2]
    edge = float(keldysh(12 * a_nm, screen))
    assert min(third, edge) > e[1] + 1e-6
    return e[1], third, edge


upper, third_bound, edge_bound = certificate(J, r0_nm)
sweep_J, sweep_r0 = (0.05, 0.5, 1.5, 4.0), (0.3, 1.0, 3.0)
margins = []
for hop in sweep_J:
    for screen in sweep_r0:
        up, third, edge = certificate(hop, screen)
        margins.append(min(third, edge) - up)

# Reversed hopping sign: the ground state must be a single A1 state.
V_mid = np.diag(keldysh(r_mid))
e_rev, v_rev = lowest(-J * (S_mid - 3 * np.eye(len(mid))) + V_mid)
chi_rev = characters(v_rev[:, :1], mid)
assert e_rev[1] - e_rev[0] > 0.01 and np.allclose(chi_rev, [1, 1], atol=1e-6)

# Unequal bonds split the pair, equal changes do not.
e_one = lowest(J * kinetic(mid, weights=(1.01, 1, 1)) + V_mid)[0]
e_all = lowest(J * kinetic(mid, weights=(1.01,) * 3) + V_mid)[0]
assert e_one[1] - e_one[0] > 1e-6 and e_all[1] - e_all[0] < 1e-9

# Variants of the model.
e_still = lowest(J / 2 * S_mid + V_mid)[0]
e_kappa = lowest(J * S_mid + np.diag(keldysh(r_mid, kappa=2.5)))[0]
V_soft = keldysh(r_mid) * np.where(r_mid < 0.6 * a_nm, 0.9, 1.0)
e_soft = lowest(J * S_mid + np.diag(V_soft))[0]
ph = np.exp(2j * np.pi * (mid[:, 0] - mid[:, 1]) / 3)
e_K = lowest(J / 2 * S_mid * (1 + np.outer(ph, ph.conj())) + V_mid)[0]

# Full dispersion on a torus; its second-order form checks the cluster.
L = 30
grid = np.array([(i, j) for i in range(L) for j in range(L)])
r_torus = np.min([distance(grid + [L * i, L * j])
                  for i in (-2, -1, 0, 1) for j in (-2, -1, 0, 1)], axis=0)
k = 2 * np.pi * np.arange(L) / L
g2 = np.abs(1 + np.exp(1j * k)[:, None] + np.exp(1j * k)[None, :])**2
dn = (grid[:, None, 0] - grid[None, :, 0]) % L
dm = (grid[:, None, 1] - grid[None, :, 1]) % L
torus = []
for pair_band in (J * g2, 2 * np.sqrt(Delta**2 + t**2 * g2) - gap):
    kernel = np.fft.ifft2(pair_band).real
    torus.append(lowest(kernel[dn, dm] + np.diag(keldysh(r_torus))))
assert abs(torus[0][0][0] - E0) < 1e-5
e_full, v_full = torus[1]
chi_full = characters(v_full[:, :2], grid, L)

print(f"lattice constant a = {a_nm:.3f} nm; screening length = {r0_nm:.2f} nm")
print(f"free-pair gap = {gap:.2f} eV; B-N hopping t = {t:.2f} eV")
print(f"electron hopping t^2/(2 Delta) = {J/2:.4f} eV")
print(f"relative hopping J = {J:.4f} eV")
d = shells[:3]
for i in range(3):
    count = int(np.sum(shell_id == i))
    print(f"shell {i+1}: {count} sites, r = {d[i]:.4f} nm, "
          f"V = {keldysh(d[i]):.4f} eV")
print(f"V2-V1 = {keldysh(d[1])-keldysh(d[0]):.4f} eV; 4J = {4*J:.4f} eV")
print(f"three-site kinetic levels = {np.round(shell_levels, 4)} eV")
print("lowest levels from the free-pair gap (C3 trace, mirror trace):")
start = 0
for group in range(4):
    stop = start + 1
    while stop < 10 and energies[stop] - energies[start] < 1e-7:
        stop += 1
    c = characters(vectors[:, start:stop], sites)
    print(f"  {energies[start]:.4f} eV, degeneracy {stop-start}, "
          f"traces {c[0]:+.3f}, {c[1]:+.3f}")
    start = stop
print(f"binding energy of lowest doublet = {-E0:.4f} eV")
print(f"exciton energy = {gap+E0:.4f} eV")
print(f"gap to next level = {energies[2]-E0:.4f} eV")
print(f"first-shell weight = {density[near].sum():.4f}")
print(f"rms electron-hole distance = {np.sqrt(density @ r**2):.4f} nm")
for radius, number, value in convergence:
    print(f"cluster radius {radius} a, {number} sites: E = {value:.7f} eV, "
          f"shift from largest = {1000*(value-E0):.5f} meV")
print(f"certificate: doublet upper bound = {upper:.4f} eV")
print(f"certificate: third-level lower bound = {third_bound:.4f} eV")
print(f"certificate: potential at cluster edge = {edge_bound:.4f} eV")
print(f"sweep J = {sweep_J} eV, r0 = {sweep_r0} nm")
print(f"sweep: {len(margins)} cases, smallest margin = {min(margins):.4f} eV")
print(f"reversed hopping: two lowest levels = {e_rev[0]:.4f}, "
      f"{e_rev[1]:.4f} eV")
print(f"one bond +1%: splitting = {1000*(e_one[1]-e_one[0]):.4f} meV")
print(f"immobile hole: lowest level = {e_still[0]:.4f} eV")
print(f"total momentum K: lowest level = {e_K[0]:.4f} eV, "
      f"next = {e_K[1]:.4f} eV")
print(f"full dispersion: three lowest levels = {np.round(e_full, 4)} eV")
print(f"full dispersion: C3 trace of lowest two = {chi_full[0]:+.3f}")
print(f"surroundings kappa = 2.5: lowest level = {e_kappa[0]:.4f} eV")
print(f"first-shell attraction -10%: lowest level = {e_soft[0]:.4f} eV")
print(f"thermal energy at 300 K = {1000*const.k*300/const.e:.2f} meV")
print("PASS")
```

Printed output:

```
lattice constant a = 0.250 nm; screening length = 1.00 nm
free-pair gap = 7.20 eV; B-N hopping t = 2.30 eV
electron hopping t^2/(2 Delta) = 0.7347 eV
relative hopping J = 1.4694 eV
shell 1: 3 sites, r = 0.1443 nm, V = -3.1386 eV
shell 2: 3 sites, r = 0.2887 nm, V = -2.2976 eV
shell 3: 6 sites, r = 0.3819 nm, V = -1.9863 eV
V2-V1 = 0.8411 eV; 4J = 5.8778 eV
three-site kinetic levels = [2.9389 2.9389 7.3472] eV
lowest levels from the free-pair gap (C3 trace, mirror trace):
  -1.9390 eV, degeneracy 2, traces -1.000, +0.000
  -1.1184 eV, degeneracy 1, traces +1.000, +1.000
  -1.0790 eV, degeneracy 2, traces -1.000, +0.000
  -1.0260 eV, degeneracy 1, traces +1.000, -1.000
binding energy of lowest doublet = 1.9390 eV
exciton energy = 5.2610 eV
gap to next level = 0.8207 eV
first-shell weight = 0.4811
rms electron-hole distance = 0.3512 nm
cluster radius 6 a, 129 sites: E = -1.9386906 eV, shift from largest = 0.34800 meV
cluster radius 12 a, 522 sites: E = -1.9390386 eV, shift from largest = 0.00000 meV
cluster radius 20 a, 1443 sites: E = -1.9390386 eV, shift from largest = 0.00000 meV
certificate: doublet upper bound = -1.9390 eV
certificate: third-level lower bound = -1.1184 eV
certificate: potential at cluster edge = -0.4466 eV
sweep J = (0.05, 0.5, 1.5, 4.0) eV, r0 = (0.3, 1.0, 3.0) nm
sweep: 12 cases, smallest margin = 0.1198 eV
reversed hopping: two lowest levels = -10.3531, -9.5421 eV
one bond +1%: splitting = 4.4864 meV
immobile hole: lowest level = -2.3187 eV
total momentum K: lowest level = -1.9018 eV, next = -1.0360 eV
full dispersion: three lowest levels = [-1.9855 -1.9855 -1.1739] eV
full dispersion: C3 trace of lowest two = -1.000
surroundings kappa = 2.5: lowest level = -0.9973 eV
first-shell attraction -10%: lowest level = -1.8015 eV
thermal energy at 300 K = 25.85 meV
PASS
```
